# Why Water Replaces Nitrogen on Silicon: Energetics of Silylamine Hydrolysis

When water exchanges its hydroxyl group for the amino group of a small molecule, the electronic energy changes by $-0.43$ eV if that group sits on silicon and by $+0.19$ eV if it sits on carbon. The two reactions break and make the same O–H and N–H bonds, and both numbers come from the same level of theory. The difference of 0.62 eV therefore belongs to the bonds of silicon and carbon to oxygen and nitrogen. It bears on why silicon nitride surfaces are open to attack by water.

## What is being compared

The silicon reaction is

$$\mathrm{SiH_3NH_2 + H_2O \rightarrow SiH_3OH + NH_3}.$$

One Si–N and one O–H bond are broken; one Si–O and one N–H bond are made. Each molecule is isolated and in its electronic ground state. With products minus reactants, a negative energy change means that heat is released:

$$\Delta E=E(\mathrm{SiH_3OH})+E(\mathrm{NH_3})-E(\mathrm{SiH_3NH_2})-E(\mathrm{H_2O}).$$

This energy difference gives the direction of the exchange. It says nothing about the rate, which depends on a barrier not computed here. The molecule also has one Si–N bond, whereas nitrogen in silicon nitride is bonded to three silicon atoms. The result is a local driving force, not the reaction energy of the solid.

## Why silicon prefers oxygen

A strong Si–O bond is not a sufficient explanation, because water must give up a strong O–H bond to supply the oxygen. What matters is a comparison of preferences.

Let $D$ be the electronic energy needed to split a bond into two radicals. For a group R,

$$D(\mathrm{R{-}OH})=E(\mathrm R)+E(\mathrm{OH})-E(\mathrm{ROH}),$$
$$D(\mathrm{R{-}NH_2})=E(\mathrm R)+E(\mathrm{NH_2})-E(\mathrm{RNH_2}).$$

The preference of R for hydroxyl over amino is the difference of the two. The energy of R cancels:

$$A(\mathrm R)=D(\mathrm{R{-}OH})-D(\mathrm{R{-}NH_2})$$
$$=E(\mathrm{RNH_2})-E(\mathrm{ROH})+E(\mathrm{OH})-E(\mathrm{NH_2}).$$

For R = H, the molecules are ammonia and water:

$$A(\mathrm H)=E(\mathrm{NH_3})-E(\mathrm{H_2O})+E(\mathrm{OH})-E(\mathrm{NH_2}).$$

Subtracting $A(\mathrm{SiH_3})$ removes the two radical energies and leaves the four molecules of the reaction, with the signs they have in $\Delta E$:

$$\Delta E=A(\mathrm H)-A(\mathrm{SiH_3}).$$

Silicon and hydrogen thus compete for the hydroxyl group. The reaction releases energy if silicon prefers OH over NH₂ by more than hydrogen does. Second-order perturbation theory (MP2) in a triple-zeta basis with diffuse functions on C, N and O gives

- $A(\mathrm{SiH_3})=0.928$ eV
- $A(\mathrm H)=0.499$ eV
- $A(\mathrm{CH_3})=0.312$ eV

Hence

$$\Delta E_{\mathrm{Si}}=0.499-0.928=-0.429\ \mathrm{eV},$$
$$\Delta E_{\mathrm{C}}=0.499-0.312=+0.187\ \mathrm{eV}.$$

The directly computed silicon value is $-0.428$ eV; the last digit differs by rounding. All three groups prefer OH. Carbon does so less than hydrogen, and silicon more. The absolute values of $A$ are less certain than their differences. The radicals were given fixed, round geometries, and MP2 is less reliable for radicals than for closed-shell molecules: in a triple-zeta basis without diffuse functions, CCSD(T) lowers $A(\mathrm H)$ by about 0.07 eV. Errors in the radical energies are common to all three values and cancel from both reaction energies.

### The part played by polarity

A population analysis (meta-Löwdin) of the Hartree–Fock density in the small basis described below assigns the SiH₃ group a charge of $+0.291e$ in silylamine and $+0.398e$ in silanol. The CH₃ group carries $+0.097e$ and $+0.212e$ in the carbon analogues. The silicon bonds are more polar, but the increase from nitrogen to oxygen is nearly the same: $0.107e$ for silicon and $0.115e$ for carbon. The increase alone cannot explain the difference.

A crude electrostatic picture suggests how the higher starting charge may matter. If the two halves of a molecule carry charges $+q$ and $-q$, their attraction at fixed distance grows as $q^2$. The gain on going from $q_{\mathrm N}$ to $q_{\mathrm O}$ is then proportional to

$$q_{\mathrm O}^2-q_{\mathrm N}^2=(q_{\mathrm O}-q_{\mathrm N})(q_{\mathrm O}+q_{\mathrm N}).$$

For silicon this is $0.107\times0.689=0.074$, and for carbon $0.115\times0.309=0.036$, in units of $e^2$. The same added charge is worth about twice as much where the bond is already polar. This remains a conjecture: atomic charges depend on how electrons are assigned, and the longer silicon bonds weaken the attraction. In the triple-zeta basis the ratio is 2.4 with meta-Löwdin charges and 2.1 with intrinsic atomic orbitals, but only 0.4 with Mulliken charges, which are unreliable when diffuse functions are present.

The d functions on silicon can be examined more directly. In a small basis, at fixed geometries, the Hartree–Fock reaction energy is $-0.804$ eV with them and $-0.670$ eV without them. They strengthen the drive by 0.134 eV, but the sign does not depend on them at this level. That basis exaggerates the reaction energy, so the comparison does not give their share of the final result.

## How large the drive is

### Electronic energy

The geometries are Hartree–Fock minima in the 3-21G basis supplemented by the d functions of 6-31G* on the heavy atoms, called the small basis below. The Si–N length is 1.722 Å and the Si–O length 1.633 Å. At this level the angles at nitrogen in silylamine add up to about 348°, a flattened pyramid; a planar nitrogen would give 360°. The angle sum was not tested in a larger basis and may change with the method.

The main energy is the MP2 value above, with core electrons left uncorrelated. A coupled-cluster calculation, CCSD(T), supplies higher correlation effects. Since it is expensive, its difference from MP2 is taken in the small basis and added:

$$\Delta E=-0.428+0.014=-0.414\ \mathrm{eV}.$$

This assumes that the difference between methods varies less with basis than the reaction energy itself. It does vary: in a double-zeta basis with diffuse functions, at more realistic geometries, it is $-0.007$ eV. The correction is small, but it is uncertain by about 0.02 eV and its sign is not settled. The assumption matters, because MP2 in the small basis gives $-0.804$ eV, almost twice the triple-zeta value.

### Zero-point energy

Nuclei retain vibrational energy at 0 K. Near a minimum the potential energy is quadratic in the displacements $x_i$ of the $3N$ Cartesian coordinates of $N$ atoms:

$$V=V_0+\frac12\sum_{ij}H_{ij}x_ix_j,$$

where $H_{ij}$ is the matrix of second derivatives. With mass-weighted coordinates $u_i=\sqrt{m_i}\,x_i$, the kinetic energy becomes $\frac12\sum_i\dot u_i^2$, and the potential matrix becomes $H_{ij}/\sqrt{m_im_j}$. Its eigenvectors are independent oscillators and its eigenvalues are $\omega_k^2$. Three translations and three rotations of a bent molecule have no restoring force, so $3N-6$ vibrations remain. Each has levels $(n+\frac12)\hbar\omega_k$ and contributes $\frac12\hbar\omega_k$ in its ground state:

$$\mathrm{ZPE}=\frac12\sum_{k=1}^{3N-6}\hbar\omega_k.$$

The computed values are 1.4645 eV for silylamine, 0.6091 eV for water, 1.1283 eV for silanol and 0.9885 eV for ammonia. Therefore

$$\Delta\mathrm{ZPE}=(1.1283+0.9885)-(1.4645+0.6091)$$
$$=2.1168-2.0736=+0.0432\ \mathrm{eV}.$$

Each side has 18 vibrations: $15+3$ for the reactants and $12+6$ for the products. About 2 eV of zero-point energy is present on either side, and 2% of it survives in the difference. At this level zero-point motion opposes the reaction, by about a tenth of the electronic drive. So small a remainder may change noticeably with the basis.

The enthalpy change at 0 K is

$$\Delta H(0)=\Delta E+\Delta\mathrm{ZPE}=-0.414+0.043=-0.371\ \mathrm{eV},$$

or $-35.8$ kJ/mol.

### How safe the sign is

Four changes of the calculation indicate its sensitivity:

- Going from a double-zeta to a triple-zeta basis, both with diffuse functions, shifts $\Delta E$ by $-0.099$ eV.
- The coupled-cluster correction is $+0.014$ eV.
- Stretching all distances by 1% shifts $\Delta E$ by $-0.003$ eV.
- Lowering all frequencies by 10%, a rough allowance for the tendency of harmonic Hartree–Fock frequencies to be too high, shifts $\Delta H(0)$ by $-0.1\times0.0432=-0.004$ eV.

Their magnitudes add to 0.12 eV, one third of $|\Delta H(0)|$. Even if all acted against the reaction, it would remain exothermic. The sum is a measure of sensitivity, not a strict error bound. The basis shift of about 0.1 eV dominates it, so even the first decimal of the result may change by one. A further step to a quadruple-zeta basis raises the MP2 energy by 0.01 to 0.02 eV, and more realistic bond lengths and angles lower it by about 0.02 eV. Such geometries lower the carbon value by about 0.01 eV and leave the silicon–carbon difference at 0.62 eV. The third decimal therefore serves only to follow the arithmetic. A defensible statement is that the reaction releases roughly 0.4 eV.

## What temperature does

A driving force at 0 K need not survive at bath temperature, where entropy counts. For ideal gases the free energy follows from the partition functions of vibration, translation and rotation.

For one oscillator, the sum over levels is a geometric series:

$$q_{\mathrm{vib}}=\sum_{n=0}^{\infty}e^{-(n+1/2)\hbar\omega/kT}=\frac{e^{-\hbar\omega/2kT}}{1-e^{-\hbar\omega/kT}}.$$

Taking $-kT\ln q_{\mathrm{vib}}$ gives

$$F_{\mathrm{vib}}=\frac{\hbar\omega}{2}+kT\ln\left(1-e^{-\hbar\omega/kT}\right).$$

The first term is the zero-point energy, so it must not be added again.

For translation, each of three momentum integrals gives a factor proportional to $\sqrt{M}$, where $M$ is the molecular mass; hence $q_{\mathrm{tr}}\propto M^{3/2}$. For classical rotation, the three angular-momentum integrals give $(2\pi I_akT)^{1/2}$ each, and the orientations give $8\pi^2$. Dividing by $h^3$ and by the symmetry number $\sigma$, which counts indistinguishable orientations, yields

$$q_{\mathrm{rot}}=\frac{8\pi^2}{\sigma h^3}\prod_{a=1}^{3}(2\pi I_akT)^{1/2}=\frac{\sqrt\pi}{\sigma}\prod_{a=1}^{3}\left(\frac{2I_akT}{\hbar^2}\right)^{1/2}.$$

The second form follows from $h=2\pi\hbar$. Two molecules react and two are formed, so the standard pressure and the other common translational factors cancel. What remains is

$$\Delta G=\Delta E+\Delta\left[\sum_kF_{\mathrm{vib},k}-kT\left(\tfrac32\ln M+\ln q_{\mathrm{rot}}\right)\right].$$

Since $S=-dG/dT$ and $G=H-TS$, the enthalpy is $H=G-T\,dG/dT$. The results are

- at 298 K: $\Delta H=-0.379$ eV, $\Delta G=-0.373$ eV
- at 433 K: $\Delta H=-0.388$ eV, $\Delta G=-0.369$ eV

The entropy term at 433 K is $-T\Delta S=\Delta G-\Delta H=+0.019$ eV. One part of it can be read off directly. Ammonia has $\sigma=3$ and water $\sigma=2$, while the silicon molecules have $\sigma=1$. The symmetry numbers therefore contribute $kT\ln(3/2)=0.0373\times0.405=0.015$ eV. Masses, moments of inertia and vibrations together add the remaining 0.004 eV; this small sum does not show that each of them is small. Entropy is a minor matter because the number of gas molecules does not change.

The equilibrium constant is

$$K=\frac{p(\mathrm{SiH_3OH})\,p(\mathrm{NH_3})}{p(\mathrm{SiH_3NH_2})\,p(\mathrm{H_2O})}=e^{-\Delta G/kT}.$$

At 433 K, $kT=0.0373$ eV and $K=e^{0.369/0.0373}\approx2\times10^4$. At 298 K, $K\approx2\times10^6$. Heating weakens the equilibrium preference, as it must for an exothermic reaction. In this model, a faster conversion on heating would have to come from the rate.

The exponential magnifies energy errors. A change of 0.12 eV at 433 K alters $K$ by $e^{0.12/0.0373}\approx25$. An error of a factor of two in one soft vibration would move $\Delta G$ by about $kT\ln2=0.026$ eV. Such an error is realistic for the internal rotation of silanol, whose low frequency depends strongly on the basis. The barrier to this rotation is also below $kT$ at 433 K, so the harmonic formula describes it only roughly. The order of magnitude of $K$ is thus uncertain, although the preference for silanol is not reversed by these changes.

## From the molecule to an etch bath

The temperature of 433 K, or 160 °C, is roughly that of a hot phosphoric acid bath used to remove silicon nitride selectively over silicon dioxide. The gas-phase model leaves out the liquid, the acid and the solid.

The liquid's electrostatic effect can be sized by placing each molecular dipole $\mu$ at the centre of a sphere of radius $a$ inside a conductor, the limit of a very polar solvent. Inside the sphere the potential is that of the dipole plus that of a uniform reaction field $R$:

$$\phi=\frac{\mu\cos\theta}{4\pi\varepsilon_0r^2}-Rr\cos\theta.$$

It must vanish at $r=a$, so $R=\mu/(4\pi\varepsilon_0a^3)$. The dipole gains $-\mu R$ in this field, but half of that is spent on polarizing the surroundings:

$$E_{\mathrm{solv}}=-\frac12\mu R=-\frac{\mu^2}{8\pi\varepsilon_0a^3}.$$

With $a$ set to the distance of the farthest nucleus from the mean nuclear position plus 1.2 Å, solvation shifts the reaction energy by $+0.060$ eV. Added to the free energy at 433 K, this gives about $-0.31$ eV. In this spherical model the drive is weakened by a sixth but persists. A conductor-like continuum with a molecule-shaped cavity gives a shift of the same sign but of only about $+0.02$ eV. The estimate is rough, since $a$ enters as its inverse cube and specific hydrogen bonds are absent.

Acid has two opposing effects. It converts ammonia to ammonium and so lowers the amount of free ammonia. By the expression for $K$, the ratio of silanol to unprotonated silylamine at equilibrium must then rise, provided the amount of free water stays the same. But silylamine can take up a proton too, which stabilizes the amino side. Whether acid strengthens the exchange overall is not settled by this model.

For the solid, the overall conversion is

$$\mathrm{Si_3N_4+6H_2O\rightarrow3SiO_2+4NH_3}.$$

It replaces 12 Si–N bonds by 12 Si–O bonds and 12 O–H bonds by 12 N–H bonds. If every exchange were worth the molecular value, the electronic energy change would be $12\times(-0.414)\approx-5.0$ eV per formula unit. Such additivity is an assumption: strain, neighbouring bonds and the crystal or glass structure can change each step. Tabulated heats of formation give a larger release, roughly 7 eV with water as a gas, so the molecular value does not predict the heat of the solid reaction. The count shows how the molecular reaction maps onto the solid, and why water is consumed as a reagent.

### What this says about selectivity

On a terminal Si–OH group, the corresponding exchange with water is

$$\mathrm{SiH_3OH+H_2O\rightarrow SiH_3OH+H_2O}.$$

Reactants and products are the same species, so the energy change is zero. Energy is released when water replaces an amino group on silicon, but none is released when it replaces a hydroxyl group. This is a thermodynamic asymmetry between terminal Si–NH₂ and Si–OH groups, not between whole nitride and oxide surfaces.

It does not make oxide inert. Breaking an Si–O–Si bridge is a different reaction, and its energy is not computed here. Nor does the asymmetry predict an etch-rate ratio, which also depends on barriers and on how readily the converted layer dissolves.

## What to do about it

**Treat water as a reagent.** A hot bath loses water by evaporation. Where conversion by water is part of the etch mechanism, the water content should be controlled along with temperature and acid strength. The energies above do not provide the best value; that requires rate measurements in the bath concerned.

**Look for rate limits before equilibrium limits.** In the gas-phase model at 433 K, silylamine and silanol are present in equal amounts when

$$\frac{p(\mathrm{NH_3})}{p(\mathrm{H_2O})}=K\approx2\times10^4.$$

As long as free ammonia stays far below this ratio, its accumulation does not reverse the exchange. If nitride removal slows under such conditions, the supply of water, the barrier and the removal of dissolved silica are better places to look.

**Keep moisture low when nitride must be preserved.** The same relation read backwards concerns ammonia used to form or maintain Si–NH₂ groups. At 433 K, equal amounts of the two groups correspond to a water-to-ammonia ratio of $1/K\approx5\times10^{-5}$, or about 50 parts per million. The energy uncertainty of 0.12 eV spreads this from about 2 to somewhat over 1000 parts per million. The ratio rises steeply with temperature, so these figures do not apply to hotter ammonia treatments. They are equilibrium estimates for a small molecule, not a purity specification. A surface can tolerate more water if the exchange is slow, and its groups need not have the molecular reaction energy.

The main energies, charges and sensitivity estimates are collected in the numerical output below. It does not include the shifts quoted for a quadruple-zeta basis and more realistic geometries, the CCSD(T) shift of $A(\mathrm H)$, the double-zeta coupled-cluster correction, the triple-zeta charge ratios, or the solvation shift with a molecule-shaped cavity.

## Values computed for the example and the checks

```
zero-point energy SiH3NH2: 1.4645 eV
lowest wavenumber SiH3NH2: 205 cm^-1
zero-point energy SiH3OH: 1.1283 eV
lowest wavenumber SiH3OH: 218 cm^-1
zero-point energy H2O: 0.6091 eV
lowest wavenumber H2O: 1852 cm^-1
zero-point energy NH3: 0.9885 eV
lowest wavenumber NH3: 1294 cm^-1
largest energy left in relaxation: 0.00410 eV
Si-N length in SiH3NH2: 1.722 angstrom
Si-O length in SiH3OH: 1.633 angstrom
sum of angles at N in SiH3NH2: 348.1 degrees
largest Hessian test error: 1.9e-07 hartree/bohr^2
dE HF/3-21G+d: -0.804 eV
dE HF/3-21G+d, no d functions on Si: -0.670 eV
dE MP2/3-21G+d: -0.804 eV
CCSD(T) minus MP2, 3-21G+d: +0.014 eV
density-fitting error, 3-21G+d: +0.00265 eV
shift, all lengths +1 percent: -0.0029 eV
dE MP2/double zeta + diffuse: -0.329 eV
dE MP2/triple zeta + diffuse: -0.428 eV
basis shift, double to triple zeta: -0.099 eV
composite dE: -0.414 eV
dZPE: +0.0432 eV
dH at 0 K: -0.371 eV
dH at 0 K: -35.8 kJ/mol
shift, frequencies -10 percent: -0.0043 eV
sum of four sized shifts: 0.121 eV
A(SiH3) = D(R-OH)-D(R-NH2), MP2: 0.928 eV
A(H) = D(R-OH)-D(R-NH2), MP2: 0.499 eV
A(CH3) = D(R-OH)-D(R-NH2), MP2: 0.312 eV
carbon analogue dE, MP2: +0.187 eV
charge of SiH3 group in SiH3NH2: +0.291 e
charge of SiH3 group in SiH3OH: +0.398 e
charge of CH3 group in CH3NH2: +0.097 e
charge of CH3 group in CH3OH: +0.212 e
dH at 298.15 K: -0.379 eV
dG at 298.15 K: -0.373 eV
K at 298.15 K: 2.0e+06 (no unit)
dH at 433.15 K: -0.388 eV
dG at 433.15 K: -0.369 eV
K at 433.15 K: 1.9e+04 (no unit)
soft-mode factor 2 at 433.15 K: 0.026 eV
rough solvation shift of dE: +0.060 eV
```
